Choosing collision partners in SiO2: atomic fraction, not mass fraction

**A target that settles the question**

Take a target with equal numbers of two kinds of atom, A and B, mixed at random. An atom of B is nine times as heavy as an atom of A. An ion flies through on a straight line and collides with every atom whose centre lies within a fixed distance p_max of that line. The distance is the same for both kinds.

Suppose the line passes 20 atoms within this distance. On average 10 are A and 10 are B, so the next partner is A with probability 1/2. The mass fraction of A is

1/(1 + 9) = 0.1.

If partners were chosen by mass fraction, the ion would meet A once in ten collisions. Now make B ninety-nine times as heavy as A and leave every atom where it is. The mass fraction of A drops to 0.01, yet the line still passes the same atoms. The mass fraction therefore cannot be the probability of meeting an atom.

**The same error in silicon dioxide**

SiO2 has one silicon atom for every two oxygen atoms. With a common disc, the probability that the next partner is oxygen is

c_O = 2/(1 + 2) = 2/3.

With atomic masses of 28.085 u for silicon and 15.999 u for oxygen, the oxygen mass fraction is

w_O = 2 × 15.999/(28.085 + 2 × 15.999) = 31.998/60.083 = 0.533.

A simulation that selects by mass fraction picks silicon with probability 0.467 instead of 0.333. The ratio of oxygen to silicon partners becomes 0.533/0.467 = 1.14 instead of 2. As far as partner selection goes, the target is no longer SiO2 but roughly SiO1.14.

The size of the distortion follows from the definition of the mass fraction. Let m_i be the atomic mass of species i and m̄ = Σ_j c_j m_j the mean mass per atom. Then

w_i = c_i m_i/m̄, so w_i/c_i = m_i/m̄.

Here m̄ = 60.083/3 = 20.03 u. Silicon collisions are multiplied by 28.085/20.03 = 1.40 and oxygen collisions by 15.999/20.03 = 0.80. The two rules agree if the atomic masses are equal.

**What it does to an arsenic implant**

Let arsenic enter amorphous SiO2 at 50 keV, with an oxide density of 2.2 g/cm³. Dividing the density by the mass of one formula unit gives 22.05 formula units per nm³. Hence

N_Si = 22.05 nm⁻³, N_O = 44.10 nm⁻³, N = 66.15 nm⁻³.

Mass does matter once a partner has been chosen. Let the ion have mass M1, speed v and energy E = M1v²/2, and let the partner have mass M2 and be at rest. The centre of mass moves at V = M1v/(M1 + M2). Seen from it, the partner approaches with velocity −**V**, and an elastic collision turns this velocity through an angle θ without changing its length. Back in the laboratory, the partner's velocity is the difference of two vectors of length V with angle θ between them, which has length 2V sin(θ/2). The energy it receives is

T = (M2/2) × 4V² sin²(θ/2)
 = 2M2 M1² v² sin²(θ/2)/(M1 + M2)².

Inserting v² = 2E/M1 gives

T = [4M1M2/(M1 + M2)²] E sin²(θ/2).

The angle depends on the impact parameter b, the distance of the atom from the incoming line. In the relative motion, angular momentum conservation gives r² dφ/dt = bv. Energy conservation gives |dr/dt| = v √(1 − U(r)/E_c − b²/r²), where U is the interaction energy and E_c = E M2/(M1 + M2). Dividing the first by the second gives dφ/dr. The path is symmetric about the closest distance r₀, so the total angle swept is twice the integral from r₀ to infinity. Without a force that angle would be π, and the deflection is the shortfall:

θ = π − 2b ∫ dr/[r² √(1 − U/E_c − b²/r²)], from r₀ to ∞.

For U the example uses the universal screened potential, a model fitted to many atom pairs. At b = 0.02 nm it gives T = 4811 eV for silicon and 3221 eV for oxygen.

Weighting each ring of area 2πb db by its energy transfer gives the nuclear stopping cross-section per atom,

S_i = ∫ T_i(b) 2πb db, from 0 to p_max.

With p_max = 0.1395 nm, a choice explained below, the results are S_Si = 24.38 eV nm² and S_O = 16.79 eV nm². The mean energy lost to nuclei per length of track is then

N(c_Si S_Si + c_O S_O) = 66.15 × (0.3333 × 24.38 + 0.6667 × 16.79) = 1278 eV/nm.

The mass rule gives

N(w_Si S_Si + w_O S_O) = 66.15 × (0.4674 × 24.38 + 0.5326 × 16.79) = 1345 eV/nm.

This is 5.3 % above the correct value for the same potential, density and energy. The absolute values depend on the potential at the level of 1 to 2 %: the Molière and Kr–C potentials with the Firsov screening length give 1268 and 1298 eV/nm in place of 1278, while the relative error stays near 5.2 %. The error is modest because it is a product of two differences. Since w_O − c_O = −(w_Si − c_Si),

error = N(w_Si − c_Si)(S_Si − S_O) = 66.15 × 0.134 × 7.59 ≈ 67 eV/nm.

If both species had the same stopping cross-section, the stopping would not reveal the mistake at all.

The recoils reveal it more clearly. Count the atoms that receive more than 25 eV directly from the ion, a round threshold used for both species. In this potential T falls as b grows, so these are the atoms inside a radius b_i at which T_i = 25 eV. The radii are 0.0697 nm for silicon and 0.0658 nm for oxygen. They probe the tail of the potential and are less certain than the stopping: the Molière potential gives 0.0772 and 0.0727 nm, which raises both rates below by about 20 % but leaves their ratio nearly unchanged. The rates N_i π b_i² are

silicon: 22.05 × π × 0.0697² ≈ 0.34 per nm,
oxygen: 44.10 × π × 0.0658² ≈ 0.60 per nm.

The mass rule multiplies them by 1.40 and 0.80, which gives 0.47 and 0.48 per nm. The ratio of oxygen to silicon recoils falls from 1.78 to 1.02. A fairly small error in stopping thus hides a large error in which atoms are set moving.

**The general statement**

Let atoms of species i be placed independently and uniformly, with number density N_i. Let the ion move on a straight line between collisions, always into volume that its discs have not yet swept, and collide with an atom of species i if its centre lies within p_i of the line. (After a deflection the new tube overlaps the old one slightly near the bend; this overlap is neglected.) Then the next partner is of species i with probability

P_i = N_i p_i²/Σ_j N_j p_j².

If all p_i are equal, they cancel, and P_i = N_i/N = c_i.

**Proof**

While the ion advances by ds, the disc for species i sweeps the volume πp_i² ds. The probability of finding an atom of that species in it is λ_i ds, with

λ_i = N_i πp_i².

The chance of two atoms in the same slice is of order ds² and drops out as ds → 0. Write λ = Σ_j λ_j, and let Q(s) be the probability that no partner has been met up to depth s. Because positions are independent, the next slice is empty with probability 1 − λ ds whatever came before:

Q(s + ds) = Q(s)(1 − λ ds), so dQ/ds = −λQ.

With Q(0) = 1 this gives Q(s) = exp(−λs). The first partner is of species i and lies between s and s + ds with probability Q(s)λ_i ds. Summing over all depths,

P_i = ∫ λ_i exp(−λs) ds = λ_i/λ, from 0 to ∞.

The factor π cancels, which leaves the stated result. No atomic mass has entered.

The mean distance to the next partner is

∫ s λ exp(−λs) ds = 1/λ.

For a common disc this is 1/(Nπp_max²). A convenient choice is to make it equal to N^(−1/3), the typical spacing of atoms. Then

πp_max² = N^(−2/3), so p_max = N^(−1/3)/√π.

In the oxide, N^(−1/3) = 0.2473 nm and p_max = 0.1395 nm. The mass rule leaves this distance unchanged, because its probabilities also add up to one. A correct collision rate is therefore no evidence of correct selection.

The law was tested by scattering atoms at random around 150,000 straight tracks and finding the first one inside the disc. It was oxygen in a fraction 0.667 of cases. The energy transfers to all atoms in the tubes added up to 1284 ± 5 eV/nm (one standard error), which agrees with 1278 and excludes 1345.

In a simulation, two uniform random numbers u₁ and u₂ between 0 and 1 are enough to choose the partner and its impact parameter. The partner is silicon if u₁ < 1/3 and oxygen otherwise. The part of the disc's area inside radius b is b²/p_max²; setting this equal to u₂ gives b = p_max √u₂.

**When the probability is not 2/3**

The value 2/3 depends on the common disc. If the oxygen radius is half the silicon radius,

P_O = 2 × (1/4)/[1 + 2 × (1/4)] = 1/3,

and the sampled tracks gave 0.334. If each disc ends where T = 25 eV, the radii found above give P_O = 0.641. A program that uses such discs must select with their areas included.

One can also ask which discs would make the mass rule right. Comparing P_i ∝ c_i p_i² with w_i ∝ c_i m_i shows that p_i² would have to be proportional to m_i. The oxygen radius would then be √(15.999/28.085) = 0.75 of the silicon radius. The 25 eV radii have a ratio of 0.94, so they do not rescue the rule. The ratio depends on the thresholds chosen: 15 eV for silicon with 28 eV for oxygen gives 0.85, and it comes near 0.75 only for thresholds as unequal as about 15 and 50 eV.

**Where mass fractions do belong**

Stopping data are often given per mass of target. With ρ the mass density, the correct sum is

ρ Σ_i w_i (S_i/m_i).

Insert ρ = Nm̄ and w_i = c_i m_i/m̄:

Nm̄ Σ_i (c_i m_i/m̄)(S_i/m_i) = N Σ_i c_i S_i.

Both m̄ and m_i cancel, and the oxide again gives 1278 eV/nm. The division by m_i turns a mass of material into a number of atoms. Using w_i as a selection probability keeps the mass fraction but omits that division.

**Order in the network**

Atoms in SiO2 are not placed independently, since each silicon atom is bonded to oxygen. The average composition of the partners survives this. For a tube of length L placed at random, the mean number of atoms of species i inside is N_i πp_max² L, however the positions are correlated. Over many such tubes, the oxygen fraction of all partners therefore tends to c_O. Randomly directed tracks through an idealised cristobalite crystal of the same density gave 0.665.

The sequence of partners does change. In that crystal the next partner was oxygen with probability about 0.98 after silicon and about one half after oxygen. The model has straight Si–O–Si bridges with bonds of 0.154 nm; bending them to a realistic 0.161 nm changes the two values to about 0.97 and 0.52. Independent draws give 2/3 in both cases. They reproduce the composition but not this memory. The averaging also fails for an ion steered along an open channel of a crystal, because its track no longer samples the volume uniformly.

**The real oxide**

Arsenic at tens of keV passing through a thin screen oxide is a realistic setting, and 2.2 g/cm³ is a typical density for amorphous SiO2. The largest omission sized here is energy loss to electrons. The Lindhard–Scharff estimate is 210 eV/nm, or 16 % of the nuclear stopping. With that term held fixed, the mass rule's error is 67/(1278 + 210) = 4.5 % of the total stopping. Nuclear loss outside the disc is about 0.2 eV/nm and can be ignored. The mean loss per collision, 316 eV, is 0.6 % of the ion energy, so holding the energy fixed is reasonable over most single steps, but not through a rare close collision, which can take a large part of the energy, nor over a whole film. At the initial rate, 10 nm of oxide would take about 15 keV, so the stopping and recoil rates above should be read as values at the entry energy. The selection probability does not depend on energy if the disc is common and fixed, but it does depend on composition: for SiOx it is x/(1 + x), so an oxygen-poor film with x = 1.9 has 0.655 instead of 0.667.

At a given composition, the gap between the two fractions widens with the mass contrast. Gallium is much heavier than silicon: in Ga2O3 the oxygen atomic fraction is 3/5 = 0.600, while its mass fraction is 0.256. Selecting by mass there would remove more than half of the oxygen collisions. The numerical output below lists the main computed values.

Table of computed values

```
As energy: 50 keV; oxide density: 2.2 g/cm3
Atomic masses (u): {'Si': 28.085, 'O': 15.999, 'As': 74.922, 'Ga': 69.723}
SiO2 formula mass: 60.083 u
Atom density Si, O: 22.05, 44.10 nm^-3
Total atom density: 66.15 nm^-3
Mean free path: 0.2473 nm; disc radius: 0.1395 nm
Atomic fraction Si, O: 0.3333, 0.6667
Mass fraction Si, O: 0.4674, 0.5326
O:Si simulated by mass rule: 1.139
Collision factor of mass rule, Si: 1.402
Collision factor of mass rule, O: 0.799
Tracks sampled: 150000, each 4 nm
First partner O, common disc, sampled: 0.6674
Mean depth of first partner, sampled: 0.2478 nm
O disc radius halved: sampled 0.3342, rule 0.3333
Radius for T = 25 eV, Si: 0.0697 nm
Radius for T = 25 eV, O: 0.0658 nm
P(O) with these radii: sampled 0.6433, rule 0.6406
Ordered network, O fraction of partners: 0.6648
T at b = 0.02 nm, Si: 4811 eV
Nuclear stopping cross-section, Si: 24.38 eV nm^2
Same from universal fit, Si: 24.38 eV nm^2
T at b = 0.02 nm, O: 3221 eV
Nuclear stopping cross-section, O: 16.79 eV nm^2
Same from universal fit, O: 16.81 eV nm^2
Nuclear stopping, atomic fractions: 1278 eV/nm
Nuclear stopping, mass route with S/m: 1278 eV/nm
Nuclear stopping, sampled tubes: 1284 eV/nm
Standard error of sampled value: 5 eV/nm
Nuclear stopping, wrong mass rule: 1345 eV/nm
Error of wrong rule: 5.3 %
Si recoils above threshold, right: 0.336 per nm
Si recoils above threshold, wrong: 0.471 per nm
O recoils above threshold, right: 0.599 per nm
O recoils above threshold, wrong: 0.479 per nm
O:Si recoils, right: 1.783
O:Si recoils, wrong: 1.015
Neglected electronic stopping: 210 eV/nm
Electronic/nuclear: 16.4 %
Nuclear loss outside disc: 0.17 eV/nm
Mean loss per collision: 316 eV
Mean loss / ion energy: 0.63 %
Ordered network, P(next O | last Si): 0.984
Ordered network, P(next O | last O): 0.484
Ga2O3 O atomic fraction: 0.600; mass fraction: 0.256
```
